# A failing check and its repair

Subject: The D term of DFT-D is not the SAPT dispersion energy.

```python
"""
Result under test: the D term needed by a density functional X,
    D_X(R) = E_ref(R) - E_X(R),
is not the SAPT dispersion energy E_disp(R). D_X depends on X where the
atoms overlap, and D_X / E_disp -> 1 only at large separation R.
System: two quartet P atoms coupled to a septet, basis aug-cc-pVDZ.
E_ref  : counterpoise-corrected UHF + valence UMP2 interaction energy
E_X    : interaction energy of functional X on the UHF densities
E_disp : uncoupled second-order dispersion, no exchange-dispersion
gap_X  : E_X + E_disp - E_ref, the error left if E_disp is added to X
C6, C8 : dispersion coefficients of the atom pair, in the single-atom basis
Internal units are atomic units; printed units are eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import ao2mo, dft, gto, lib, mp, scf

lib.num_threads(1)
HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
BASIS = "aug-cc-pvdz"
N_CORE = 5              # 1s, 2s, 2p orbitals of one atom
N_OCC = (9, 6)          # spin-up and spin-down electrons of one atom
FUNCTIONALS = {"PBE": "pbe,pbe", "BLYP": "b88,lyp",
               "dlDF": "HYB_MGGA_X_DLDF,MGGA_C_DLDF"}
numint = dft.numint.NumInt()


def make_mol(atoms, spin):
    return gto.M(atom=atoms, basis=BASIS, spin=spin, unit="Bohr", verbose=0)


def make_dimer(distance):
    return make_mol([["P", (0, 0, 0)], ["P", (0, 0, distance)]], 6)


def solve_uhf(mol, eri, guess=None):
    mf = scf.UHF(mol)
    mf._eri = eri
    mf.conv_tol = 1e-9
    mf.conv_tol_grad = 2e-8
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def excitation_energies(eps, spin):
    n = N_OCC[spin]
    return (eps[spin][None, n:] - eps[spin][N_CORE:n, None]).ravel()


def dispersion_energy(eri, coeff_a, eps_a, coeff_b, eps_b):
    """Explicit sum over single excitations of A times those of B."""
    total = 0.0
    for sa in (0, 1):
        for sb in (0, 1):
            na, nb = N_OCC[sa], N_OCC[sb]
            orbitals = (coeff_a[sa][:, N_CORE:na], coeff_a[sa][:, na:],
                        coeff_b[sb][:, N_CORE:nb], coeff_b[sb][:, nb:])
            wa = excitation_energies(eps_a, sa)
            wb = excitation_energies(eps_b, sb)
            g = ao2mo.kernel(eri, orbitals, compact=False)
            g = np.asarray(g).reshape(wa.size, wb.size)
            total -= np.sum(g**2 / (wa[:, None] + wb[None, :]))
    return total


def functional_energy(mf, dm, mol_ao, grids, xc):
    """Energy of functional xc on a UHF density (AO basis of mol_ao)."""
    exchange = mf.get_k(mf.mol, dm)
    e_exchange = -0.5 * np.einsum("sij,sji->", exchange, np.asarray(dm))
    fraction = numint.hybrid_coeff(xc, spin=1)
    e_xc = numint.nr_uks(mol_ao, grids, xc, dm)[1]
    return mf.e_tot - (1 - fraction) * e_exchange + e_xc


# ---- isolated atom and its dispersion coefficients ----
atom = make_mol([["P", (0, 0, 0)]], 3)
atom_uhf = solve_uhf(atom, atom.intor("int2e", aosym="s8"))
atom_dm = np.asarray(atom_uhf.make_rdm1())
nao = atom.nao_nr()
z_ao = atom.intor("int1e_r")[2]
rr = atom.intor("int1e_rr").reshape(3, 3, nao, nao)
q_ao = 0.5 * (2 * rr[2, 2] - rr[0, 0] - rr[1, 1])
omega, dip2, quad2 = [], [], []
for s in (0, 1):
    occ = atom_uhf.mo_coeff[s][:, N_CORE:N_OCC[s]]
    vir = atom_uhf.mo_coeff[s][:, N_OCC[s]:]
    omega.append(excitation_energies(atom_uhf.mo_energy, s))
    dip2.append(((occ.T @ z_ao @ vir)**2).ravel())
    quad2.append(((occ.T @ q_ao @ vir)**2).ravel())
omega, dip2, quad2 = map(np.concatenate, (omega, dip2, quad2))
inverse_sum = 1 / (omega[:, None] + omega[None, :])
c6 = 6 * dip2 @ inverse_sum @ dip2
c8 = 60 * dip2 @ inverse_sum @ quad2

# Published Becke-Johnson damping parameters: s8, a1, a2 (bohr)
BJ = {"PBE": (0.7875, 0.4289, 4.4407), "BLYP": (2.6996, 0.4298, 4.2359)}


def bj_term(name, distance):
    s8, a1, a2 = BJ[name]
    b = a1 * np.sqrt(c8 / c6) + a2
    return -c6 / (distance**6 + b**6) - s8 * c8 / (distance**8 + b**8)


# ---- far separation: explicit integrals against the multipole law ----
r_far = 40.0 / BOHR
eri_far = make_dimer(r_far).intor("int2e", aosym="s8")
blank = np.zeros((nao, atom_uhf.mo_coeff[0].shape[1]))
on_a = [np.vstack([c, blank]) for c in atom_uhf.mo_coeff]
on_b = [np.vstack([blank, c]) for c in atom_uhf.mo_coeff]
eps_atom = atom_uhf.mo_energy
disp_far = dispersion_energy(eri_far, on_a, eps_atom, on_b, eps_atom)
multipole_far = -c6 / r_far**6 - c8 / r_far**8
assert abs(disp_far / multipole_far - 1) < 2e-3
bj_far = {name: bj_term(name, r_far) / disp_far for name in BJ}
assert all(abs(ratio - 1) < 0.03 for ratio in bj_far.values())

# ---- dimer curve ----
r_ang = np.array([3.8, 4.6, 5.6, 7.5, 15.0])
MID = 1                 # index of the distance used for close comparison
e_hf, e_ref, e_disp = (np.zeros(r_ang.size) for _ in range(3))
e_fun = {name: np.zeros(r_ang.size) for name in FUNCTIONALS}
for k, distance in enumerate(r_ang / BOHR):
    dimer = make_dimer(distance)
    half = make_mol([["P", (0, 0, 0)], ["ghost-P", (0, 0, distance)]], 3)
    eri = dimer.intor("int2e", aosym="s8")
    guess_a = np.zeros((2, 2 * nao, 2 * nao))
    guess_a[:, :nao, :nao] = atom_dm
    guess_ab = guess_a.copy()
    guess_ab[:, nao:, nao:] = atom_dm
    mf_a = solve_uhf(half, eri, guess_a)
    mf_ab = solve_uhf(dimer, eri, guess_ab)
    e_hf[k] = mf_ab.e_tot - 2 * mf_a.e_tot
    mp2_ab = mp.UMP2(mf_ab, frozen=2 * N_CORE).run().e_corr
    mp2_a = mp.UMP2(mf_a, frozen=N_CORE).run().e_corr
    e_ref[k] = e_hf[k] + mp2_ab - 2 * mp2_a

    # Orbitals of atom B: mirror image of those of atom A
    sign = np.array([-1.0 if lab[3] in ("z", "yz", "xz") else 1.0
                     for lab in dimer.ao_labels(fmt=False)])
    swap = np.r_[nao:2 * nao, 0:nao]
    coeff_b = [sign[:, None] * c[swap] for c in mf_a.mo_coeff]
    overlap = dimer.intor("int1e_ovlp")
    unit = coeff_b[0].T @ overlap @ coeff_b[0]
    assert np.allclose(unit, np.eye(unit.shape[0]), atol=1e-7)
    e_disp[k] = dispersion_energy(eri, mf_a.mo_coeff, mf_a.mo_energy,
                                  coeff_b, mf_a.mo_energy)

    grids = dft.gen_grid.Grids(dimer)
    grids.atom_grid = (60, 302)
    grids.build()
    dm_a, dm_ab = mf_a.make_rdm1(), mf_ab.make_rdm1()
    for name, xc in FUNCTIONALS.items():
        whole = functional_energy(mf_ab, dm_ab, dimer, grids, xc)
        part = functional_energy(mf_a, dm_a, dimer, grids, xc)
        e_fun[name][k] = whole - 2 * part
        if k == MID and name == "PBE":
            relaxed = []
            for mol, dm in ((dimer, dm_ab), (half, dm_a)):
                ks = dft.UKS(mol)
                ks.xc, ks.grids, ks._eri = xc, grids, eri
                ks.conv_tol = 1e-8
                ks.kernel(dm0=np.asarray(dm))
                assert ks.converged
                relaxed.append(ks.e_tot)
            # The variational minimum lies below the UHF-density value
            assert relaxed[0] < whole and relaxed[1] < part
            pbe_relaxed = relaxed[0] - 2 * relaxed[1]

needed = {name: e_ref - e for name, e in e_fun.items()}
needed["UHF"] = e_ref - e_hf
gap = {name: e + e_disp - e_ref for name, e in e_fun.items()}
bj_curve = {name: bj_term(name, r_ang / BOHR) for name in BJ}

# ---- common tail, different values at overlap ----
assert abs(needed["UHF"][-1] / e_disp[-1] - 1) < 0.03
for name in ("PBE", "BLYP"):
    assert abs(needed[name][-1] / e_disp[-1] - 1) < 0.05
spread = np.abs((needed["PBE"] - needed["BLYP"]) / e_disp)
assert spread[MID] > 0.2 and spread[-1] < 0.05
assert bj_curve["BLYP"][MID] / bj_curve["PBE"][MID] > 1.2
density_shift = pbe_relaxed - e_fun["PBE"][MID]
assert abs(density_shift) < spread[MID] * abs(e_disp[MID])

# ---- train a dispersionless mixture at two distances, test at a third ----
train = [0, 2]
start = gap["PBE"][train] / e_disp[train]
slope = (gap["BLYP"] - gap["PBE"])[train] / e_disp[train]
weight = -(start @ slope) / (slope @ slope)
gap["mixture"] = (1 - weight) * gap["PBE"] + weight * gap["BLYP"]
assert abs(gap["mixture"][MID]) < abs(gap["PBE"][MID])


def row(label, values):
    print(f"{label:<19}" + "".join(f"{v:11.3e}" for v in values))


print("Septet P dimer, aug-cc-pVDZ, counterpoise-corrected")
print(f"C6 = {c6 * HARTREE * BOHR**6:.2f} eV angstrom^6")
print(f"C8 = {c8 * HARTREE * BOHR**8:.2f} eV angstrom^8")
for name, (s8, a1, a2) in BJ.items():
    radius = (a1 * np.sqrt(c8 / c6) + a2) * BOHR
    print(f"BJ {name}: s8 = {s8}, a1 = {a1}, a2 = {a2 * BOHR:.4f} angstrom,"
          f" b = {radius:.3f} angstrom")
print("Columns: R in angstrom = " + ", ".join(f"{r:.1f}" for r in r_ang))
print("Energies in eV:")
row("E_int UHF", e_hf * HARTREE)
row("E_ref UHF+UMP2", e_ref * HARTREE)
row("E_disp SAPT", e_disp * HARTREE)
for name in FUNCTIONALS:
    row("E_int " + name, e_fun[name] * HARTREE)
for name in ("UHF", "PBE", "BLYP", "dlDF"):
    row("needed D " + name, needed[name] * HARTREE)
for name in BJ:
    row("BJ D term " + name, bj_curve[name] * HARTREE)
for name in ("PBE", "BLYP", "dlDF", "mixture"):
    row("gap " + name, gap[name] * HARTREE)
print("Ratios to E_disp (no unit):")
for name in ("UHF", "PBE", "BLYP", "dlDF"):
    row("needed D " + name, needed[name] / e_disp)
for name in BJ:
    row("BJ D term " + name, bj_curve[name] / e_disp)
row("PBE-BLYP spread", spread)
print(f"BLYP weight in trained mixture = {weight:.4f} (no unit)")
print(f"PBE self-consistent E_int at {r_ang[MID]:.1f} angstrom = "
      f"{pbe_relaxed * HARTREE:.6f} eV")
print(f"  shift from UHF-density value = {density_shift * HARTREE:.6f} eV")
print(f"E_disp at {r_far * BOHR:.1f} angstrom, integrals = "
      f"{disp_far * HARTREE:.5e} eV")
print(f"  same from C6 and C8 = {multipole_far * HARTREE:.5e} eV")
for name, ratio in bj_far.items():
    print(f"  BJ {name} / E_disp there = {ratio:.5f} (no unit)")
print("success")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 117, in <module>
    assert abs(disp_far / multipole_far - 1) < 2e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The prefactor of C8 was twice too large. The sum over excitations gives 30 for two like atoms, because the Casimir-Polder integral for C8 has the prefactor 15/(2π), not 15/π, for the sum of its two dipole-quadrupole terms. The program now uses 30, which also changes the Becke-Johnson terms built from C8. The failed test and its tolerance are unchanged, and a new test isolates C8 by comparing it with the explicit dispersion energy at 40 angstrom after the C6 part is removed, within 5 percent to allow for the neglected C10 term.

Repair:

```diff
@@ -94,5 +94,5 @@
 inverse_sum = 1 / (omega[:, None] + omega[None, :])
 c6 = 6 * dip2 @ inverse_sum @ dip2
-c8 = 60 * dip2 @ inverse_sum @ quad2
+c8 = 30 * dip2 @ inverse_sum @ quad2    # both dipole-quadrupole orders
 
 # Published Becke-Johnson damping parameters: s8, a1, a2 (bohr)
@@ -116,4 +116,7 @@
 multipole_far = -c6 / r_far**6 - c8 / r_far**8
 assert abs(disp_far / multipole_far - 1) < 2e-3
+# Remove the C6 part to expose C8; the C10 term is a few percent at most
+c8_integrals = -(disp_far + c6 / r_far**6) * r_far**8
+assert abs(c8_integrals / c8 - 1) < 0.05
 bj_far = {name: bj_term(name, r_far) / disp_far for name in BJ}
 assert all(abs(ratio - 1) < 0.03 for ratio in bj_far.values())
@@ -202,4 +205,6 @@
 print(f"C6 = {c6 * HARTREE * BOHR**6:.2f} eV angstrom^6")
 print(f"C8 = {c8 * HARTREE * BOHR**8:.2f} eV angstrom^8")
+print(f"C8 from integrals at {r_far * BOHR:.1f} angstrom = "
+      f"{c8_integrals * HARTREE * BOHR**8:.2f} eV angstrom^8")
 for name, (s8, a1, a2) in BJ.items():
     radius = (a1 * np.sqrt(c8 / c6) + a2) * BOHR
```

After the repair:

```
Septet P dimer, aug-cc-pVDZ, counterpoise-corrected
C6 = 115.81 eV angstrom^6
C8 = 453.54 eV angstrom^8
C8 from integrals at 40.0 angstrom = 455.73 eV angstrom^8
BJ PBE: s8 = 0.7875, a1 = 0.4289, a2 = 2.3499 angstrom, b = 3.199 angstrom
BJ BLYP: s8 = 2.6996, a1 = 0.4298, a2 = 2.2415 angstrom, b = 3.092 angstrom
Columns: R in angstrom = 3.8, 4.6, 5.6, 7.5, 15.0
Energies in eV:
E_int UHF            9.869e-02  1.132e-02  6.991e-04  1.729e-06  6.187e-12
E_ref UHF+UMP2       5.700e-02 -3.315e-03 -3.674e-03 -7.038e-04 -1.035e-05
E_disp SAPT         -5.696e-02 -1.677e-02 -4.519e-03 -7.051e-04 -1.035e-05
E_int PBE            7.058e-02  6.397e-03 -1.292e-03 -9.250e-05 -9.590e-11
E_int BLYP           1.253e-01  2.982e-02  5.548e-03  1.725e-04  1.159e-08
E_int dlDF           1.232e-01  3.454e-02  5.241e-03 -9.526e-05 -2.506e-10
needed D UHF        -4.169e-02 -1.464e-02 -4.373e-03 -7.056e-04 -1.035e-05
needed D PBE        -1.359e-02 -9.713e-03 -2.382e-03 -6.113e-04 -1.035e-05
needed D BLYP       -6.831e-02 -3.313e-02 -9.222e-03 -8.764e-04 -1.036e-05
needed D dlDF       -6.619e-02 -3.785e-02 -8.916e-03 -6.086e-04 -1.035e-05
BJ D term PBE       -3.493e-02 -1.267e-02 -3.994e-03 -6.824e-04 -1.031e-05
BJ D term BLYP      -5.343e-02 -1.705e-02 -4.907e-03 -7.697e-04 -1.064e-05
gap PBE             -4.337e-02 -7.058e-03 -2.137e-03 -9.375e-05 -1.022e-10
gap BLYP             1.136e-02  1.636e-02  4.703e-03  1.713e-04  1.158e-08
gap dlDF             9.237e-03  2.108e-02  4.396e-03 -9.651e-05 -2.569e-10
gap mixture         -1.873e-02  3.488e-03  9.432e-04  2.560e-05  5.158e-09
Ratios to E_disp (no unit):
needed D UHF         7.320e-01  8.728e-01  9.677e-01  1.001e+00  1.000e+00
needed D PBE         2.385e-01  5.791e-01  5.271e-01  8.670e-01  1.000e+00
needed D BLYP        1.199e+00  1.976e+00  2.041e+00  1.243e+00  1.001e+00
needed D dlDF        1.162e+00  2.257e+00  1.973e+00  8.631e-01  1.000e+00
BJ D term PBE        6.133e-01  7.556e-01  8.838e-01  9.679e-01  9.957e-01
BJ D term BLYP       9.381e-01  1.017e+00  1.086e+00  1.092e+00  1.028e+00
PBE-BLYP spread      9.609e-01  1.396e+00  1.514e+00  3.759e-01  1.129e-03
BLYP weight in trained mixture = 0.4503 (no unit)
PBE self-consistent E_int at 4.6 angstrom = 0.004388 eV
  shift from UHF-density value = -0.002009 eV
E_disp at 40.0 angstrom, integrals = -2.83439e-08 eV
  same from C6 and C8 = -2.83435e-08 eV
  BJ PBE / E_disp there = 0.99947 (no unit)
  BJ BLYP / E_disp there = 1.00414 (no unit)
success
```
